# Loss Shift of a Vibrating Reed Coated on One Face: a program that tests the result

```python
"""
Result under test: a thin film on one face of a vibrating reed changes its loss by
    loss_coated - loss_substrate = 3 * beta * (loss_film - loss_substrate),
    beta = (film modulus * film thickness) / (substrate modulus * substrate thickness),
to first order in thickness, with both losses taken at the same frequency,
    uniaxial stress in both layers and no extra heat flow caused by the film.
Complex modulus = modulus * (1 + i*loss).  tau = film/substrate thickness,
mu = film/substrate mass per area.  In the scaled calculations lengths through the
thickness are in units of the substrate thickness, moduli and densities in units
of the substrate values; scaled frequency squared = omega^2 rho L^4 / (E h^2).
"""
import numpy as np
from numpy.polynomial import Legendre
from scipy.optimize import brentq, minimize_scalar


def loss_of(z):
    return z.imag / z.real


def gauss(low, high, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def coated(tau, e_ratio, rho_ratio, loss_s, loss_f, both=False):
    """Layers as (bottom, top, complex modulus, density)."""
    film = (e_ratio * (1 + 1j * loss_f), rho_ratio)
    layers = [(-0.5, 0.5, 1 + 1j * loss_s, 1.0), (0.5, 0.5 + tau) + film]
    if both:
        layers.append((-0.5 - tau, -0.5) + film)
    return layers


def moments(layers):
    """Integrals of modulus times 1, z, z^2 through the thickness."""
    total = np.zeros(3, complex)
    for low, high, modulus, _ in layers:
        z, w = gauss(low, high, 3)
        total += modulus * np.array([np.sum(w * z**p) for p in range(3)])
    return total


def rigidity(layers):
    a, b, d = moments(layers)
    return d - b * b / a


# Ritz basis for a clamped-free reed: curvature and axial strain are Legendre series
N_BASIS = 9
X, WX = gauss(0.0, 1.0, 24)
SHAPES = [Legendre.basis(k, domain=[0, 1]) for k in range(N_BASIS)]
STRAIN = np.array([p(X) for p in SHAPES])
AXIAL = np.array([p.integ(1, lbnd=0)(X) for p in SHAPES])
BENDING = [p.integ(2, lbnd=0) for p in SHAPES]
DEFLECTION = np.array([p(X) for p in BENDING])
TIP = np.concatenate([np.zeros(N_BASIS), [p(1.0) for p in BENDING]])


def reed_matrices(layers, slenderness):
    """Stiffness and mass; slenderness = substrate thickness / length."""
    a, b, d = moments(layers)
    g = (STRAIN * WX) @ STRAIN.T
    mass = sum((high - low) * rho for low, high, _, rho in layers)
    zero = np.zeros_like(g)
    stiff = np.block([[a * g, -b * g], [-b * g, d * g]])
    inertia = mass * np.block([
        [slenderness**2 * (AXIAL * WX) @ AXIAL.T, zero],
        [zero, (DEFLECTION * WX) @ DEFLECTION.T]])
    return stiff, inertia


def resonance(layers, slenderness):
    """Complex scaled frequency squared of the lowest mode."""
    stiff, inertia = reed_matrices(layers, slenderness)
    inverse = np.linalg.eigvals(np.linalg.solve(stiff, inertia))
    return 1 / inverse[np.argmax(inverse.real)]


SLENDER = 0.005

# ---- closed two-layer rigidity, on a thick lossy film
tau, er = 0.2, 2.0
thick = coated(tau, er, 0.7, 1e-3, 1e-2)
bc = er * tau * (1 + 1e-2j) / (1 + 1e-3j)
closed = (1 + 1e-3j) / 12 * (1 + bc * tau**2 + 3 * bc * (1 + tau)**2 / (1 + bc))
assert abs(closed / rigidity(thick) - 1) < 1e-12

# ---- loss of the vibrating reed equals loss of the section rigidity
thick_loss = loss_of(resonance(thick, SLENDER))
assert abs(thick_loss / loss_of(closed) - 1) < 1e-3

# ---- the half-power width of the driven reed gives the same loss
stiff, inertia = reed_matrices(thick, SLENDER)


def power(x):
    return abs(TIP @ np.linalg.solve(stiff - x * x * inertia, TIP))**2


x0 = np.sqrt(resonance(thick, SLENDER).real)
peak = minimize_scalar(lambda x: -power(x) / power(x0), method="bounded",
                       bounds=(x0 * (1 - thick_loss), x0 * (1 + thick_loss)),
                       options={"xatol": 1e-10}).x
half = power(peak) / 2
lower = brentq(lambda x: power(x) / half - 1, peak * (1 - 3 * thick_loss), peak)
upper = brentq(lambda x: power(x) / half - 1, peak, peak * (1 + 3 * thick_loss))
width_loss = (upper - lower) / peak
assert abs(width_loss / thick_loss - 1) < 5e-3

# ---- thin-film factor: one face, two faces, and from surface strain
tau, er, ls, lf = 1e-5, 2.0, 1e-3, 4e-3
beta = er * tau
factor_one = (loss_of(rigidity(coated(tau, er, 1, ls, lf))) - ls) / (beta * (lf - ls))
factor_two = (loss_of(rigidity(coated(tau, er, 1, ls, lf, True))) - ls) / (
    beta * (lf - ls))
z, w = gauss(-0.5, 0.5, 3)
strain_ratio = 0.25 / np.sum(w * z * z)
assert abs(factor_one - 3) < 1e-3
assert abs(factor_two - 6) < 2e-3
assert abs(strain_ratio - 3) < 1e-12

# ---- next order in thickness
tau = 1e-3
beta = er * tau
scaled = (loss_of(rigidity(coated(tau, er, 1, ls, lf))) - ls) / (3 * beta * (lf - ls))
assert abs(scaled - (1 + 2 * tau - 5 * beta)) < 2e-4

# ---- frequency shift, and substrate loss proportional to frequency
tau, rr, ls, lf = 1e-4, 0.5, 2e-3, 3e-3
beta, mu = er * tau, rr * tau
bare_sq = resonance(coated(0.0, er, rr, ls, lf), SLENDER).real
ratio = 1.0
for _ in range(4):
    state = resonance(coated(tau, er, rr, ls * ratio, lf), SLENDER)
    ratio = np.sqrt(state.real / bare_sq)
assert abs((ratio - 1) / ((3 * beta - mu) / 2) - 1) < 5e-3
full_shift = loss_of(state) - ls
predicted = 3 * beta * (lf - ls) + ls * (3 * beta - mu) / 2
assert abs(full_shift / predicted - 1) < 5e-3


# ---- transverse strain: laminated plate bent lengthwise, with real Poisson ratios,
# so that the bulk and shear moduli of each material have equal loss
def plate_rigidity(layers, poissons, prevent_transverse=False):
    total = np.zeros((3, 2, 2), complex)
    for (low, high, modulus, _), nu in zip(layers, poissons):
        q = modulus / (1 - nu**2) * np.array([[1, nu], [nu, 1]])
        zz, ww = gauss(low, high, 3)
        for p in range(3):
            total[p] += q * np.sum(ww * zz**p)
    a, b, d = total
    full = np.block([[a, -b], [-b, d]])
    if prevent_transverse:
        full = full[np.ix_([0, 2], [0, 2])]
        return 1 / np.linalg.inv(full)[1, 1]
    return 1 / np.linalg.inv(full)[2, 2]


nu_s, nu_f = 0.064, 0.35
narrow = (1 - 2 * nu_f * nu_s + nu_s**2) / (1 - nu_f**2)
wide = (1 - nu_s**2) / (1 - nu_f**2)
tau, ls, lf = 1e-5, 1e-3, 4e-3
for prevented, expected in ((False, narrow), (True, wide)):
    value = plate_rigidity(coated(tau, er, 1, ls, lf), (nu_s, nu_f), prevented)
    found = (loss_of(value) - ls) / (3 * er * tau * (lf - ls))
    assert abs(found / expected - 1) < 1e-3

# ---- worked example: aluminium on silicon, rough material values, chosen losses
h, t, length = 50e-6, 500e-9, 10e-3
E_s, E_f, rho_s, rho_f = 169e9, 70e9, 2330.0, 2700.0
loss_s, loss_f = 5e-6, 2e-3
T, alpha_s, alpha_f, heat_cap, conduct = 300.0, 2.6e-6, 23e-6, 1.64e6, 148.0
tau, beta, mu = t / h, E_f * t / (E_s * h), rho_f * t / (rho_s * h)
simple = 3 * beta * (loss_f - loss_s)
layers = coated(tau, E_f / E_s, rho_f / rho_s, loss_s, loss_f)
exact_beam = loss_of(rigidity(layers)) - loss_s
ritz_shift = loss_of(resonance(layers, h / length)) - loss_s
assert abs(ritz_shift / exact_beam - 1) < 1e-3
assert abs(exact_beam / simple - 1) < 5e-3
to_hz = np.sqrt(E_s / rho_s) * h / length**2 / (2 * np.pi)
bare = coated(0.0, 1.0, 1.0, loss_s, loss_f)
f_bare = to_hz * np.sqrt(resonance(bare, h / length).real)
f_coated = to_hz * np.sqrt(resonance(layers, h / length).real)
omega = 2 * np.pi * f_bare


# ---- thermoelastic loss by finite volumes, insulated faces, unit curvature;
# heat flows through the thickness only, and the film's heat capacity and the substrate
# stress that balances the film's transverse stress are neglected
def heat_loss(film_on, cells=400):
    dz = h / cells
    zc = -h / 2 + dz * (np.arange(cells) + 0.5)
    source = omega * E_s * alpha_s * T * zc
    if film_on:
        biaxial = (1 - nu_s) / (1 - nu_f)
        source[-1] += omega * E_f * alpha_f * T * biaxial * t * (h / 2) / dz
    links = np.diff(np.eye(cells), axis=0)
    matrix = 1j * omega * heat_cap * np.eye(cells) + conduct / dz**2 * links.T @ links
    flux = conduct * np.diff(np.linalg.solve(matrix, source)) / dz
    dissipated = 0.5 * np.sum(abs(flux)**2) * dz / (conduct * T)
    return dissipated / (omega * 0.5 * E_s * h**3 / 12)


heat_bare, heat_coated = heat_loss(False), heat_loss(True)
diffusivity = conduct / heat_cap
heat_formula = E_s * alpha_s**2 * T / heat_cap * omega * h**2 / (10 * diffusivity)
r = beta * alpha_f / alpha_s * (1 - nu_s) / (1 - nu_f)
assert abs(heat_bare / heat_formula - 1) < 2e-3
assert abs((heat_coated / heat_bare - 1) / (5 * r + 10 * r * r) - 1) < 1e-2
heat_extra = heat_coated - heat_bare

plate_shift = loss_of(plate_rigidity(layers, (nu_s, nu_f))) - loss_s
slope_term = loss_s * (f_coated / f_bare - 1)
total_shift = plate_shift + heat_extra + slope_term
inferred = loss_s + total_shift / (3 * beta)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("test, thin-film factor, one face", factor_one, "", ".5f")
show("test, thin-film factor, two faces", factor_two, "", ".5f")
show("test, surface strain squared over substrate mean", strain_ratio, "", ".5f")
show("test, thick film (tau 0.2), loss from complex resonance", thick_loss, "", ".5e")
show("test, thick film, loss from half-power width", width_loss, "", ".5e")
show("test, frequency-dependent substrate, reed loss shift", full_shift, "", ".4e")
show("test, frequency-dependent substrate, formula", predicted, "", ".4e")
show("substrate thickness", h * 1e6, "um")
show("film thickness", t * 1e9, "nm")
show("reed length", length * 1e3, "mm")
show("silicon Young's modulus (rough)", E_s / 1e9, "GPa")
show("aluminium Young's modulus (rough)", E_f / 1e9, "GPa")
show("silicon density (rough)", rho_s, "kg/m3")
show("aluminium density (rough)", rho_f, "kg/m3")
show("silicon in-plane Poisson ratio (rough)", nu_s)
show("aluminium Poisson ratio (rough)", nu_f)
show("temperature", T, "K")
show("silicon thermal expansion (rough)", alpha_s * 1e6, "1e-6/K")
show("aluminium thermal expansion (rough)", alpha_f * 1e6, "1e-6/K")
show("silicon heat capacity per volume (rough)", heat_cap / 1e6, "MJ/(m3 K)")
show("silicon thermal conductivity (rough)", conduct, "W/(m K)")
show("substrate loss (chosen)", loss_s, "", ".3e")
show("film loss (chosen)", loss_f, "", ".3e")
show("thickness ratio tau", tau, "", ".5f")
show("modulus-thickness ratio beta", beta, "", ".6f")
show("three beta", 3 * beta, "", ".6f")
show("mass ratio mu", mu, "", ".6f")
show("bare resonance", f_bare, "Hz", ".2f")
show("coated resonance, uniaxial film stress", f_coated, "Hz", ".2f")
show("loss shift, simple formula", simple, "", ".4e")
show("coated loss, simple formula", loss_s + simple, "", ".4e")
show("loss shift, exact layered beam", exact_beam, "", ".4e")
show("loss shift, complex resonance of reed", ritz_shift, "", ".4e")
show("next-order thickness term 2 tau", 200 * tau, "%", ".3f")
show("next-order stiffness term -5 beta", -500 * beta, "%", ".3f")
show("finite-thickness effect on shift", 100 * (exact_beam / simple - 1), "%", ".3f")
show("transverse-strain factor, narrow reed, equal bulk and shear loss", narrow, "", ".4f")
show("transverse-strain factor, transverse bending prevented, equal bulk and shear loss", wide, "", ".4f")
show("loss shift, laminated plate (narrow reed, equal bulk and shear loss)", plate_shift, "", ".4e")
show("thermoelastic loss of bare reed", heat_bare, "", ".3e")
show("heat-source ratio r", r, "", ".4f")
show("extra thermoelastic loss due to film", heat_extra, "", ".3e")
show("extra thermoelastic loss / simple shift", 100 * heat_extra / simple, "%", ".2f")
show("frequency-dependence term (n = 1, uniaxial film stress)", slope_term, "", ".2e")
show("frequency-dependence term (uniaxial film stress) / simple shift", 100 * slope_term / simple, "%", ".4f")
show("loss shift with all sized effects (equal bulk and shear loss)", total_shift, "", ".4e")
show("film loss inferred by simple formula (equal bulk and shear loss)", inferred, "", ".4e")
show("error of inferred film loss (equal bulk and shear loss)", 100 * (inferred / loss_f - 1), "%", ".1f")
print("every check passed")
```

Running it gives:

```
test, thin-film factor, one face: 2.99976
test, thin-film factor, two faces: 5.99940
test, surface strain squared over substrate mean: 3.00000
test, thick film (tau 0.2), loss from complex resonance: 4.58996e-03
test, thick film, loss from half-power width: 4.58997e-03
test, frequency-dependent substrate, reed loss shift: 1.1491e-06
test, frequency-dependent substrate, formula: 1.1500e-06
substrate thickness: 50 um
film thickness: 500 nm
reed length: 10 mm
silicon Young's modulus (rough): 169 GPa
aluminium Young's modulus (rough): 70 GPa
silicon density (rough): 2330 kg/m3
aluminium density (rough): 2700 kg/m3
silicon in-plane Poisson ratio (rough): 0.064
aluminium Poisson ratio (rough): 0.35
temperature: 300 K
silicon thermal expansion (rough): 2.6 1e-6/K
aluminium thermal expansion (rough): 23 1e-6/K
silicon heat capacity per volume (rough): 1.64 MJ/(m3 K)
silicon thermal conductivity (rough): 148 W/(m K)
substrate loss (chosen): 5.000e-06
film loss (chosen): 2.000e-03
thickness ratio tau: 0.01000
modulus-thickness ratio beta: 0.004142
three beta: 0.012426
mass ratio mu: 0.011588
bare resonance: 687.88 Hz
coated resonance, uniaxial film stress: 688.24 Hz
loss shift, simple formula: 2.4790e-05
coated loss, simple formula: 2.9790e-05
loss shift, exact layered beam: 2.4768e-05
loss shift, complex resonance of reed: 2.4768e-05
next-order thickness term 2 tau: 2.000 %
next-order stiffness term -5 beta: -2.071 %
finite-thickness effect on shift: -0.088 %
transverse-strain factor, narrow reed, equal bulk and shear loss: 1.0932
transverse-strain factor, transverse bending prevented, equal bulk and shear loss: 1.1349
loss shift, laminated plate (narrow reed, equal bulk and shear loss): 2.6940e-05
thermoelastic loss of bare reed: 2.502e-06
heat-source ratio r: 0.0528
extra thermoelastic loss due to film: 7.294e-07
extra thermoelastic loss / simple shift: 2.94 %
frequency-dependence term (n = 1, uniaxial film stress): 2.56e-09
frequency-dependence term (uniaxial film stress) / simple shift: 0.0103 %
loss shift with all sized effects (equal bulk and shear loss): 2.7672e-05
film loss inferred by simple formula (equal bulk and shear loss): 2.2320e-03
error of inferred film loss (equal bulk and shear loss): 11.6 %
every check passed
```
